# Solution key: the single relaxation rate in the BGK model

**Question (20 marks).** A dilute monatomic gas has velocity distribution $f(\mathbf v)$, with $n=\int f\,d\mathbf v$. The BGK collision term is
$$Q=\nu\,(f_M[n,\mathbf u,T]-f),\qquad \nu>0,$$
where the Maxwellian $f_M$ has the density, mean velocity and temperature of $f$, and $\nu$ does not depend on $\mathbf v$.

(a) Derive the conservation laws, the H-theorem and the relaxation law.
(b) Find the viscosity $\mu$ and thermal conductivity $\kappa$, and locate the assumption that fixes the Prandtl number.
(c) Drop that assumption and derive the first correction for elastic binary collisions.
(d) Evaluate the error in $\kappa$ for copper vapour in an evaporation chamber.

**Conventions.** $k$ is the Boltzmann constant, $v_T=\sqrt{kT/m}$, $\mathbf C=(\mathbf v-\mathbf u)/v_T$ and $p=nkT$. The bracket $\langle\cdot\rangle$ is the average over $f_M/n$, so the components of $\mathbf C$ are independent, with mean 0 and variance 1. The Prandtl number is $\mathrm{Pr}=c_p\mu/\kappa$ with $c_p=5k/(2m)$ per unit mass.

## (a) Properties of the model (4 marks)

**Conservation.** Since $f$ and $f_M$ share $n$, $\mathbf u$ and $T$, $\int\psi Q\,d\mathbf v=0$ for the five invariants $\psi=1,\mathbf v,v^2$.

**H-theorem.** Let $H=\int f\ln f\,d\mathbf v$ in a homogeneous gas. As $\ln f_M$ is a combination of the invariants, $\int Q\ln f_M\,d\mathbf v=0$. Hence
$$\frac{dH}{dt}=\int Q\ln f\,d\mathbf v=\nu\int(f_M-f)\ln\frac{f}{f_M}\,d\mathbf v\le 0,$$
because the two factors never have the same sign.

**Relaxation.** In a homogeneous gas $f_M$ is constant in time. For constant $\nu$, $f-f_M\propto e^{-\nu t}$, so the deviation of every moment from its Maxwellian value decays at the same rate $\nu$.

## (b) Where the assumption enters (5 marks)

Write $f=f_M(1+\Phi)$ and keep first order in the gradients. Consider separately a shear flow $u_x(y)$ at uniform $p$ and $T$, and a gas at rest with $T(x)$ at uniform $p$. Streaming of $f_M$ gives
$$f_M\,\varphi_s\,\frac{du_x}{dy},\qquad f_M\,\varphi_q\,\frac{v_T}{T}\frac{dT}{dx},$$
$$\varphi_s=C_xC_y,\qquad \varphi_q=\tfrac12C_x(C^2-5).$$

Let the collision term damp $\varphi_s$ at rate $\nu_s$ and $\varphi_q$ at rate $\nu_q$. Balancing streaming against damping,
$$\Phi_s=-\frac{\varphi_s}{\nu_s}\frac{du_x}{dy},\qquad \Phi_q=-\frac{\varphi_q}{\nu_q}\frac{v_T}{T}\frac{dT}{dx}.$$

The fluxes are $P_{xy}=p\langle C_xC_y\Phi_s\rangle$ and $q_x=p\,v_T\langle\tfrac12C_xC^2\Phi_q\rangle$. With $\langle\varphi_s^2\rangle=1$ and $\langle\tfrac12C_xC^2\varphi_q\rangle=\langle\varphi_q^2\rangle=\tfrac52$, comparison with $P_{xy}=-\mu\,du_x/dy$ and $q_x=-\kappa\,dT/dx$ yields
$$\mu=\frac{p}{\nu_s},\qquad \kappa=\frac52\frac km\frac{p}{\nu_q},\qquad \mathrm{Pr}=\frac{\nu_q}{\nu_s}.$$

BGK sets $\nu_s=\nu_q=\nu$. **This equality is the assumption that gives $\mathrm{Pr}=1$.** Conservation does not supply it, since neither $\varphi_s$ nor $\varphi_q$ is an invariant.

## (c) First correction (7 marks)

Replace $Q$ by the Boltzmann collision integral for structureless atoms, with differential cross section $\sigma(g,\chi)$. Here $\mathbf g=\mathbf C-\mathbf C_1$ is the scaled relative velocity and $\chi$ the deflection angle. Primes mark values after the collision.

**Rate of one moment.** Take the one-term trial form $\Phi=a\varphi$, linearise in $a$, multiply by $\varphi$ and integrate. Exchanging the partners, and exchanging the states before and after the collision, gives
$$\nu_\varphi=\frac{n v_T}{4\langle\varphi^2\rangle}\Big\langle g\int\sigma\,(\Delta\varphi)^2\,d\Omega\Big\rangle,\qquad \Delta\varphi=\varphi'+\varphi_1'-\varphi-\varphi_1,$$
where the outer average now covers both partners.

**Changes in a collision.** Put $\mathbf C=\mathbf G+\mathbf g/2$ and $\mathbf C_1=\mathbf G-\mathbf g/2$. Then
$$\varphi_s+\varphi_{s1}=2G_xG_y+\tfrac12g_xg_y,$$
$$\varphi_q+\varphi_{q1}=G_x\left(G^2+\tfrac14g^2-5\right)+\tfrac12g_x\,\mathbf G\cdot\mathbf g.$$
An elastic collision keeps $\mathbf G$ and $g$. With $T_{ij}=g_i'g_j'-g_ig_j$,
$$\Delta\varphi_s=\tfrac12T_{xy},\qquad \Delta\varphi_q=\tfrac12\sum_jG_jT_{xj}.$$

**Averages.** $\mathbf G$ is independent of $\mathbf g$, with $\langle G_iG_j\rangle=\tfrac12\delta_{ij}$. Averaging over joint rotations of $\mathbf g$ and $\mathbf g'$ at fixed $g$ and $\chi$, denoted by an overbar,
$$\overline{T_{xy}^2}=\frac{2g^4}{15}\left[1-P_2(\cos\chi)\right]=\frac{g^4\sin^2\chi}{5},$$
$$\sum_j\overline{T_{xj}^2}=\frac{2g^4}{3}\left(1-\cos^2\chi\right)=\frac{2g^4\sin^2\chi}{3}.$$
The first line uses the addition theorem for the second-degree harmonic $xy$.

**Result.** Let $I=\langle g^5\int\sigma\sin^2\chi\,d\Omega\rangle$. Then
$$\nu_s=\frac{n v_T}{4}\cdot\frac14\cdot\frac15\,I=\frac{n v_T I}{80},$$
$$\nu_q=\frac{n v_T}{4}\cdot\frac25\cdot\frac14\cdot\frac12\cdot\frac23\,I=\frac{n v_T I}{120}.$$
The cross section cancels from the ratio:
$$\boxed{\frac{\nu_q}{\nu_s}=\frac23,\qquad \kappa=\frac{15}{4}\frac km\,\mu,\qquad \mathrm{Pr}=\frac23.}$$

If the BGK frequency is chosen to match the viscosity, $\nu=\nu_s$, then
$$\frac{\kappa_{\rm BGK}-\kappa}{\kappa}=\frac23-1=-\frac13.$$
If it is chosen to match $\kappa$ instead, $\nu=\nu_q$ and the viscosity is too large by the factor $3/2$. One frequency cannot match both.

## (d) Copper vapour (4 marks)

The vapour is at 2000 K and 100 Pa, with atomic mass 63.546 amu. It is modelled as a gas of hard spheres with an assumed diameter $d=$ 0.4 nm.

For hard spheres $\sigma=d^2/4$, so $\int\sigma\sin^2\chi\,d\Omega=2\pi d^2/3$. The components of $\mathbf g$ have variance 2, hence $\langle g^5\rangle=384/\sqrt\pi$. Therefore
$$\nu_s=\frac{16\sqrt\pi}{5}\,n d^2v_T,\qquad \mu=\frac{5}{16\,d^2}\sqrt{\frac{mkT}{\pi}}.$$

| Model quantity | Value |
|---|---|
| $\nu_s$ | 1.68 × 10⁶ s⁻¹ |
| $\nu_q$ | 1.12 × 10⁶ s⁻¹ |
| $\mu$ | 5.95 × 10⁻⁵ Pa s |
| $\kappa_{\rm BGK}$, with $\nu=\nu_s$ | 19.5 mW/(m K) |
| $\kappa$, corrected | 29.2 mW/(m K) |
| $\kappa-\kappa_{\rm BGK}$ | 9.73 mW/(m K) |

For a temperature gradient of 5000 K/m, the corrected heat flux has magnitude 146 W/m², while BGK gives 97.3 W/m². The expansion parameter $v_T|dT/dx|/(\nu_qT)$ is 0.0011, which is below one hundredth, consistent with the first-order treatment in (b).

**Answer.** With $\nu$ matched to the viscosity, BGK underestimates $\kappa$ by one third of the corrected value. The absolute difference depends on the assumed diameter. The relative error does not, nor does it depend on temperature or pressure, under the premises of (c): a dilute gas of structureless atoms, elastic binary collisions, first order in the gradients and one-term trial functions.